# Transmission eigenvalues of a chaotic cavity: two derivations from circular ensembles

**One channel on one side**

Let a cavity have $N_1$ channels in lead 1 and a single channel in lead 2. Suppose that its scattering matrix $S$ is a random unitary matrix with no preferred direction. The row of $S$ that belongs to lead 2 is then a random unit vector with $N_1+1$ complex components. One component is the reflection amplitude $r'$; the other $N_1$ carry the transmission probability $T=1-|r'|^2$.

Such a vector can be made by normalizing independent complex Gaussian numbers $z_k$. The variables $|z_k|^2$ have joint density $\propto e^{-\sum_k|z_k|^2}$, which depends only on their sum, so the normalized weights are uniform on the simplex of non-negative numbers adding to one. The part of the simplex where one weight exceeds $w$ is a copy shrunk by $1-w$ in $N_1$ dimensions. Hence $\mathrm{Prob}(|r'|^2>w)=(1-w)^{N_1}$, and

$$\mathrm{Prob}(T<\tau)=\tau^{N_1},\qquad P(T)=N_1T^{N_1-1}.$$

Surplus channels in lead 1 push $T$ towards one, because a wave from lead 2 has more ways to leave through lead 1. With several channels on both sides the eigenvalues also repel each other.

**Ensemble and result**

Let $N=N_1+N_2$, and label the leads so that $N_1\ge N_2=n$; put $m=N_1-N_2$. Write

$$S=\begin{pmatrix}r&t'\\t&r'\end{pmatrix},\qquad tt^\dagger=1-r'r'^\dagger .$$

The eigenvalues of $tt^\dagger$ are $T_1,\dots,T_n$. The symmetry index $\beta$ distinguishes three cases:

- $\beta=1$: time reversal without spin-orbit coupling, $S=S^T$.
- $\beta=2$: no time reversal, $S$ any unitary matrix.
- $\beta=4$: time reversal with strong spin-orbit coupling, $S=S^R\equiv JS^TJ^{-1}$, where $J$ has blocks $\begin{pmatrix}0&1\\-1&0\end{pmatrix}$. Channels then count Kramers pairs, each doubly degenerate $T_i$ is listed once, and $\det$ counts each pair once.

Let $F$ be the real numbers, complex numbers or quaternions for $\beta=1,2,4$. An $F$-Hermitian matrix has $\beta$ real components per off-diagonal pair and one per diagonal entry; an anti-Hermitian one has $\beta-1$ per diagonal entry.

Factor $S=YZ$ into unitary matrices, with $Z=Y^T$ for $\beta=1$ and $Z=Y^R$ for $\beta=4$. Then $dS=iY\,dH\,Z$ with $dH$ $F$-Hermitian, and the circular ensemble has the measure $d\mu(S)=\prod(\text{independent components of }dH)$. Another choice $Y'=YG$ has $G$ orthogonal, unitary or symplectic. It turns $dH$ into $G^\dagger dH\,G$, which preserves volume. The allowed rotations $S\to\Omega S\Omega'$ (with $\Omega'=\Omega^T$ or $\Omega^R$ for $\beta=1,4$) leave $dH$ unchanged, so no scattering direction is preferred.

The result to be derived is

$$P(T_1,\dots,T_n)=C\prod_{i<j}|T_i-T_j|^\beta\prod_iT_i^{\alpha},\qquad \alpha=\frac{\beta}{2}(m+1)-1. \tag{1}$$

**First derivation: polar coordinates of S**

*Factorizing $r'$.* We need $r'=u\rho v$ with $\rho\geq0$ diagonal, $v=u^T$ for $\beta=1$ and $v=u^R$ for $\beta=4$. For $\beta=2$ this is the singular value decomposition. Coinciding or zero $\rho_i$ have zero measure and are left out.

For $\beta=1$, let $r'=a\rho b$. Symmetry gives $r'=b^T\rho a^T$, so $r'r'^\dagger=a\rho^2a^\dagger=b^T\rho^2b^*$. Thus $b^T=a\phi$ with $\phi$ diagonal phases, and $u=a\phi^{1/2}$ works.

For $\beta=4$, $q=r'J$ is antisymmetric. If $qq^\dagger x=\rho^2x$ with $|x|=1$, put $y=qx^*/\rho$. Antisymmetry gives $x^\dagger y=0$, and $q^\dagger=-q^*$ gives $qq^\dagger y=\rho^2y$ and $qy^*=-\rho x$. With columns ordered $(y,x)$ in $u$, this reads $q=u\rho Ju^T$, hence $r'=u\rho u^R$.

*The whole matrix.* Put $\rho_i=\cos\theta_i$, $T_i=\sin^2\theta_i$, $0<\theta_i<\pi/2$, with $c,s$ the diagonal matrices of cosines and sines. Remove $u,v$ from lead 2. Unitarity makes the rows of $t$ orthogonal with lengths $s_i$, so a rotation $v_1$ in lead 1 brings $t$ to $(s\;0)$. Likewise $u_1$ brings $t'$ to $(s\;0)^T$, with $u_1=v_1^T$ or $v_1^R$ for $\beta=1,4$. Orthogonality between the two leads' rows, and then columns, fixes the remaining block as $-c$ plus an $m\times m$ unitary matrix $\omega$ on the surplus channels. For $\beta=2$, absorb $\omega$ in $u_1$; otherwise absorb $\omega^{1/2}$, which shares its symmetry, on each side. Therefore

$$S=ULV,\qquad L:\ \begin{pmatrix}-\cos\theta_i&\sin\theta_i\\\sin\theta_i&\cos\theta_i\end{pmatrix}\ \text{for each }i,\quad +1\text{ on surplus channels}, \tag{2}$$

where $U,V$ do not mix the leads.

*The differential.* Let $dU=iUh$, $dV=ikV$, with $h,k$ Hermitian and block diagonal in the leads. Here $k=h^T$ for $\beta=1$, $k=h^R$ for $\beta=4$, and $k$ is independent for $\beta=2$. Put

$$h=A+iB,\qquad k=A-iB .$$

In all three cases $A$ is $F$-Hermitian and $B$ is $F$-anti-Hermitian; for $\beta=1$ they are the real and imaginary parts of $h$.

Each block of $L$ has eigenvectors $e_-=(\cos\varphi_i,-\sin\varphi_i)$ and $e_+=(\sin\varphi_i,\cos\varphi_i)$ with eigenvalues $\mp1$, where $\varphi_i=\theta_i/2$. Collect them, with the surplus unit vectors, in $O$. Then $L=OD^2O^T$, with $D=i$ on $e_-$ and $D=1$ elsewhere. Choose $Y=UOD$, $Z=DO^TV$. With $\tilde X=O^TXO$,

$$dH=-iY^\dagger dS\,Z^\dagger=D^*\tilde hD+D\tilde kD^*-iD^*(O^TdL\,O)D^* .$$

Within the $--$ and $++$ blocks the phases cancel and $\tilde h+\tilde k=2\tilde A$ remains. In the $-+$ block the first two terms give $-i(\tilde h-\tilde k)=2\tilde B$. Direct multiplication gives $e_-^TdL\,e_+=d\theta_i$, and the prefactor is $(-i)(-i)=-1$. Hence

$$dH_{--}=2\tilde A_{--},\quad dH_{++}=2\tilde A_{++},\quad dH_{-+}=2\tilde B_{-+}-d\theta. \tag{3}$$

*Pairs.* For $i<j$ let $a,b$ be the elements $A_{ij}$ in leads 1 and 2, and $a',b'$ those of $B$. Then

$$\begin{aligned}
\tilde A_{i-,j-}&=\cos\varphi_i\cos\varphi_j\,a+\sin\varphi_i\sin\varphi_j\,b,\\
\tilde A_{i+,j+}&=\sin\varphi_i\sin\varphi_j\,a+\cos\varphi_i\cos\varphi_j\,b,\\
\tilde B_{i-,j+}&=\cos\varphi_i\sin\varphi_j\,a'-\sin\varphi_i\cos\varphi_j\,b',\\
\tilde B_{i+,j-}&=\sin\varphi_i\cos\varphi_j\,a'-\cos\varphi_i\sin\varphi_j\,b'.
\end{aligned}$$

The first determinant is $\cos(\varphi_i+\varphi_j)\cos(\varphi_i-\varphi_j)=(\cos\theta_i+\cos\theta_j)/2$. The second is $\sin(\varphi_i+\varphi_j)\sin(\varphi_i-\varphi_j)=(\cos\theta_j-\cos\theta_i)/2$. Their product has magnitude $|\cos^2\theta_i-\cos^2\theta_j|/4=|T_i-T_j|/4$. It occurs once for each of $\beta$ components, which gives the repulsion $|T_i-T_j|^\beta$.

*Diagonal entries.* For $i=j$ the $A$ determinant is $\cos^4\varphi_i-\sin^4\varphi_i=\cos\theta_i$. The $B$ entry is $\tfrac12\sin\theta_i(a'-b')$, with $\beta-1$ imaginary components. The real component of $dH_{i-,i+}$ is $-d\theta_i$. Together they give $\cos\theta_i\sin^{\beta-1}\theta_i\,d\theta_i$.

*Surplus channels.* For surplus channel $\mu$, $\tilde B_{i-,\mu}=\cos\varphi_iB_{i\mu}$ and $\tilde A_{i+,\mu}=\sin\varphi_iA_{i\mu}$. Each component contributes $\cos\varphi_i\sin\varphi_i=\tfrac12\sin\theta_i$. There are $\beta m$ such factors for each $i$.

The sums $a'+b'$ at $i=j$ and the elements $B_{\mu\nu}$ do not enter $dH$: they move $U$ and $V$ without changing $S$. These redundant directions are the same for all $\theta$, so the remaining integral over $U,V$ is a constant. What is left is

$$\prod_{i<j}|T_i-T_j|^\beta\prod_i\sin^{\beta(m+1)-1}\theta_i\cos\theta_i\,d\theta_i .$$

Since $dT=2\sin\theta\cos\theta\,d\theta$, one power of the sine is used up. The other $\beta(m+1)-2$ powers become $T^{\beta(m+1)/2-1}$, which is (1).

**Second derivation: eliminate the larger lead**

The second route never factorizes the whole $S$. It finds the distribution of the block $r'$ and then that of its singular values.

*Scaling rule.* If $g$ is an $F$-Hermitian $p\times p$ matrix, the map $dK\to g\,dK\,g$ on $F$-Hermitian matrices has determinant $(\det g)^{\beta(p-1)+2}$. In the eigenbasis of $g$, entry $ij$ is multiplied by $g_ig_j$: each $g_i$ appears $\beta(p-1)$ times off the diagonal and twice on it.

*Reaction matrix.* Unless $-1$ is an eigenvalue of $S$, which has zero probability, write $S=-1+2(1+iK)^{-1}$ with $K$ $F$-Hermitian. Then $dS=-2i(1+iK)^{-1}dK(1+iK)^{-1}$. Choose $Y=Z=(1-iK)(1+K^2)^{-1/2}$. Since $(1+iK)^{-1}=Y(1+K^2)^{-1/2}$, we get $dH=-2(1+K^2)^{-1/2}dK(1+K^2)^{-1/2}$, so

$$d\mu\propto|\det(1+iK)|^{-\nu}dK,\qquad\nu=\beta(N-1)+2. \tag{4}$$

*Decoupling.* Divide $K$ into lead blocks and define

$$w=K_{21}(1+K_{11}^2)^{-1/2},\quad Y_2=ww^\dagger,\quad X=K_{22}-wK_{11}w^\dagger,\quad Q=Y_2+iX.$$

Block elimination of lead 1 leaves

$$1+iK_{22}+K_{21}(1+iK_{11})^{-1}K_{12}=1+w(1-iK_{11})w^\dagger+iK_{22}=1+Q .$$

Thus $\det(1+iK)=\det(1+iK_{11})\det(1+Q)$. Replacing $K_{21}$ by $w$ costs a factor that depends on $K_{11}$ alone, and replacing $K_{22}$ by $X$ is a shift. So $K_{11}$ integrates out, leaving $|\det(1+Q)|^{-\nu}dX\,dw$. The corresponding block of the inverse gives $r'=-1+2(1+Q)^{-1}$.

*Channel mismatch.* Let $f(Y_2)dY_2$ be the measure induced by $dw$, where $w$ has $n$ rows and $n+m$ columns. Under $w\to gw$, $dw$ scales by $(\det g)^{\beta(n+m)}$ and $dY_2$ by $(\det g)^{\beta(n-1)+2}$. Starting at $Y_2=1$ and choosing $g=Y_2^{1/2}$, the ratio gives

$$f(Y_2)\propto(\det Y_2)^{[\beta(n+m)-\beta(n-1)-2]/2}=(\det Y_2)^\alpha .$$

Here the exponent has a direct meaning: $Y_2$ measures escape into lead 1, and more channels there make a small eigenvalue of $ww^\dagger$ less likely.

*Density of $r'$.* The differential is $dr'=-2(1+Q)^{-1}dQ(1+Q)^{-1}$. The scaling rule is a polynomial identity in the components of $g$, so it continues to complex components and applies to $g=(1+Q)^{-1}$. The real volume involves the squared modulus:

$$dr'\propto|\det(1+Q)|^{-2\beta(n-1)-4}dX\,dY_2 .$$

Multiplying out also gives

$$1-r'^\dagger r'=4(1+Q^\dagger)^{-1}Y_2(1+Q)^{-1}.$$

Hence $\det Y_2\propto\det(1-r'^\dagger r')\,|\det(1+Q)|^2$. The total power of $|\det(1+Q)|$ in the density of $r'$ is

$$-\nu+2\alpha+2\beta(n-1)+4=0,$$

as follows from $N=2n+m$. Therefore

$$p(r')\,dr'\propto\det(1-r'^\dagger r')^\alpha dr'. \tag{5}$$

*Singular values.* Put $r'=u\rho v$, as before, and use $h=A+iB$, $k=A-iB$ for $u,v$. Then

$$u^\dagger dr'v^\dagger=d\rho+i(A\rho+\rho A)-(B\rho-\rho B).$$

Off the diagonal, $A_{ij}$ is multiplied by $i(\rho_i+\rho_j)$ and $B_{ij}$ by $\rho_i-\rho_j$. The $\beta$ components give $|\rho_i^2-\rho_j^2|^\beta$. On the diagonal, $A_{ii}$ contributes $2\rho_i$ and $B_{ii}$ drops out. The volume is thus $\prod_{i<j}|\rho_i^2-\rho_j^2|^\beta\prod_i\rho_id\rho_i$. With $\rho_i^2=1-T_i$, (5) becomes (1).

**What the derivations assume**

Both take $S$ from a circular ensemble. That is a statistical hypothesis about chaotic scattering, not a theorem about each cavity. It requires ideal contacts, no appreciable direct paths, phase coherence, no absorption, and a definite symmetry class. A weak magnetic field between $\beta=1$ and $\beta=2$ is outside (1).

The first derivation needs the polar form of the whole matrix and a count of redundant rotations. It also shows that the rotations are independent of the $T_i$. The second needs a reaction matrix and factorizes only the smaller reflection block. It additionally gives the density (5) of that block and traces $\alpha$ to the rectangular matrix $w$.

The reaction matrix also links the result to a closed cavity. For $M$ levels of mean spacing $\Delta$, energies $E_\mu$ and eigenvectors $\psi_\mu$, ideal contacts correspond at the band centre to

$$K_{ab}(E)=\frac{M\Delta}{\pi}\sum_\mu\frac{\psi_\mu(a)\psi_\mu^*(b)}{E-E_\mu}.$$

This Hamiltonian model need not satisfy (4) at finite $M$, so it offers a separate microscopic comparison.

**Mean conductance and limits**

For all three classes $G=(2e^2/h)g$, $g=\sum_iT_i$. The factor 2 is spin degeneracy for $\beta=1,2$, taken here without spin-orbit coupling, and Kramers degeneracy for $\beta=4$.

Integrate $\sum_i\partial_i[T_i(1-T_i)P]$ over the unit cube. The result is zero, because $\alpha+1>0$ makes the boundary terms vanish. In the repulsion terms, use

$$\frac{T_i(1-T_i)-T_j(1-T_j)}{T_i-T_j}=1-T_i-T_j .$$

Then

$$n-2\langle g\rangle+\alpha(n-\langle g\rangle)+\beta\left[\frac{n(n-1)}2-(n-1)\langle g\rangle\right]=0,$$

$$\langle g\rangle=\frac{N_1N_2}{N-1+2/\beta}. \tag{6}$$

For many channels this is $N_1N_2/N-(2/\beta-1)N_1N_2/N^2+\dots$. The first term is two contact conductances in series. The second lowers the mean for $\beta=1$, vanishes for $\beta=2$ and raises it for $\beta=4$.

In the opposite limit $N_1=N_2=1$, (1) gives $P=1/(2\sqrt T)$, $1$ and $2T$ for $\beta=1,2,4$. Their means are $1/3$, $1/2$ and $2/3$.

**A small quantum dot**

Take a GaAs dot with rough typical parameters: effective mass $m_*=0.067m$, area $0.25\ \mu\mathrm{m}^2$, electron density $2\times10^{11}\ \mathrm{cm}^{-2}$, and contacts 100 and 70 nm wide. With $k_F=\sqrt{2\pi n_e}$, the ratios $k_FW/\pi$ are 3.57 and 2.50. Hard-wall contacts therefore have $N_1=3$ and $N_2=2$ open channels.

For two eigenvalues put $y=T_{\max}$ and $x=T_{\min}/T_{\max}$. Since $dT_{\max}dT_{\min}=y\,dx\,dy$, (1) becomes

$$p(x,y)=2C\,x^\alpha(1-x)^\beta y^{\beta N_1-1}.$$

The variables are independent. Beta integrals give, for $\beta=1$, $\langle y\rangle=3/4$, $\langle x\rangle=1/3$, $\langle y^2\rangle=3/5$, $\langle x^2\rangle=1/6$. Thus

$$\langle g\rangle=\tfrac34\left(1+\tfrac13\right)=1,\qquad \operatorname{var}g=\tfrac35\left(1+\tfrac23+\tfrac16\right)-1=0.10 .$$

The same integrals give the other rows. All values assume ideal contacts; reflection at abrupt openings can change the means. The unit $2e^2/h$ is $77.48\ \mu\mathrm S$.

| $\beta$ | $\alpha$ | $C$ | mean $G$ (µS) | standard deviation (µS) |
|---|---|---|---|---|
| 1 | 0 | 3 | 77.5 | 24.5 |
| 2 | 1 | 36 | 93.0 | 19.0 |
| 4 | 3 | 1680 | 103.3 | 13.8 |

The last row is a comparison with channel numbers held fixed, not a prediction for this dot. Breaking time reversal raises the mean by $15.5\ \mu\mathrm S$. That is less than either standard deviation in the first two rows, so one dot configuration does not reveal the shift reliably; an average is needed.

Finite temperature is one correction. At 50 mK, $k_BT=4.3\ \mu\mathrm{eV}$. The level spacing $\Delta=2\pi\hbar^2/(m_*A)$ is $28.6\ \mu\mathrm{eV}$, and the escape width $N\Delta/2\pi$ is $22.7\ \mu\mathrm{eV}$. I diagonalized 2500 Gaussian random Hamiltonians with $M=50$ for each of $\beta=1,2$, formed $S$ from $K(E)$, and averaged $g$ over the thermal window by 12-point quadrature. At zero temperature the sampled means were 0.996 and 1.206, near the values 1 and 1.2 from (6). Thermal averaging multiplied the variances by about 0.86 and 0.88 in this run. Their estimated sampling errors are about 0.01 or less, but only one $M$ and one energy grid were used, so the run does not establish a difference between the two classes. Applied to the table, the factors lower the standard deviations to about 23 and $18\ \mu\mathrm S$.

Real dots can depart further from the hypothesis. Each channel feeds electrons at a rate $dE/h$ into $dE/\Delta$ states, so the mean dwell time is $h/(N\Delta)=29$ ps. Crossing the $0.5\ \mu\mathrm m$ dot takes 2.6 ps, or 9% of this, so escape along short paths need not be negligible. A rough coherence time of 1 ns makes dwell over coherence time 0.03. A field of 50 mT threads about three flux quanta ($hc/e$ in Gaussian units, $h/e$ in SI), while the cyclotron radius, $1.5\ \mu\mathrm m$, still exceeds the dot size, so $\beta=2$ is a reasonable model. The isolated-disc charging energy $e^2/C_d$, with $C_d=2\epsilon R/\pi$ in Gaussian units, $\epsilon=13$ and $R=\sqrt{A/\pi}$, is about 0.6 meV, far above the escape width. Open contacts weaken charging effects, but (1) contains no interactions and cannot say how far they move the conductance. Partial reflection at a contact also breaks the assumption of ideal coupling; its effect depends on the contact profile, which these parameters do not specify.

Numerical values quoted here were computed with a short program.
